# Why the Nernst voltage stops scale growth but not electronic leakage: test program

```python
# Result under test: a mixed-conducting oxide scale of thickness L between an
# alloy (x=0) and oxygen gas (x=L), with reversible electrodes, carries
#   i_ion = s_i (E_N - V)/L   and   i_e = -s_e V/L ,
# so the Nernst voltage V = E_N stops growth but not electronic leakage.
# s_i, s_e : ionic and electronic conductivity
# V        : voltage of the gas-side contact relative to the alloy
# E_N      : Nernst voltage, (R T / 4 F) ln(p_out / p_in)
# eps(x)   : [mu_metal(0) - mu_metal(x)]/(z F), from 0 to E_N
# pi(x)    : -(electrochemical potential of electrons)/F, from 0 to V
# Currents are positive from alloy to gas.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

R, F, KB, QE = sc.R, sc.physical_constants["Faraday constant"][0], sc.k, sc.e


def relax_scale(ion_cond, el_cond, nernst, voltage, length=1.0,
                cells=60, dt=0.1, steps=120):
    """Finite volumes: metal conservation and electroneutrality in time.
    Returns ionic and electronic current on every link between nodes."""
    h, nodes = length / cells, cells + 1
    diff = np.diff(np.eye(nodes), axis=0)
    eps = nernst * np.linspace(0, 1, nodes) ** 3
    for _ in range(steps):
        mid = 0.5 * (eps[1:] + eps[:-1])
        g_ion = ion_cond(mid) * np.ones(cells) / h
        g_el = el_cond(mid) * np.ones(cells) / h
        lap_ion = diff.T @ (g_ion[:, None] * diff)
        lap_el = diff.T @ (g_el[:, None] * diff)
        matrix = np.block([[h / dt * np.eye(nodes) + lap_ion, -lap_ion],
                           [lap_ion, -lap_ion - lap_el]])
        rhs = np.concatenate([h / dt * eps, np.zeros(nodes)])
        for row, value in ((0, 0.0), (cells, nernst),
                           (nodes, 0.0), (nodes + cells, voltage)):
            matrix[row] = 0.0
            matrix[row, row] = 1.0
            rhs[row] = value
        solution = np.linalg.solve(matrix, rhs)
        eps, pi = solution[:nodes], solution[nodes:]
    return g_ion * (diff @ (eps - pi)), -g_el * (diff @ pi)


# --- constant conductivities: transient calculation against the formulas
si, se, en = 0.7, 1.9, 3.0
for v in (0.0, si / (si + se) * en, en, 1.2 * en):
    ion, el = relax_scale(lambda e: si, lambda e: se, en, v)
    assert np.allclose(ion, si * (en - v), atol=1e-7)
    assert np.allclose(el, -se * v, atol=1e-7)
v_open = brentq(lambda v: sum(c[0] for c in relax_scale(
    lambda e: si, lambda e: se, en, v)), 0.0, en, xtol=1e-9)
assert abs(v_open - si / (si + se) * en) < 1e-6

# --- conductivities that vary with composition
def ion_var(e):
    return 0.6 + 0.2 * e


def el_var(e):
    return 0.5 * np.cosh(e - 1.5)


ion, el = relax_scale(ion_var, el_var, en, en)
assert np.max(np.abs(ion)) < 1e-7 and np.ptp(el) < 1e-6
assert abs(-el[0] / quad(el_var, 0, en)[0] - 1) < 2e-3
assert relax_scale(ion_var, el_var, en, 0.95 * en)[0].min() > 0
assert relax_scale(ion_var, el_var, en, 1.05 * en)[0].max() < 0
v_open = brentq(lambda v: sum(c[0] for c in relax_scale(
    ion_var, el_var, en, v)), 0.0, en, xtol=1e-7)
ion, el = relax_scale(ion_var, el_var, en, v_open)
wagner = quad(lambda e: ion_var(e) * el_var(e)
              / (ion_var(e) + el_var(e)), 0, en)[0]
v_mean = quad(lambda e: ion_var(e) / (ion_var(e) + el_var(e)), 0, en)[0]
assert abs(ion[0] / wagner - 1) < 2e-3
assert abs(v_open / v_mean - 1) < 2e-3

# --- dopant-fixed ionic defects: leakage at arrest is Fick diffusion
# (potentials in units of R T/F, so conductivity = diffusivity * density)
en_d = 4.0
ion, el = relax_scale(lambda e: 0.8,
                      lambda e: 0.5 * np.cosh(e - en_d / 2), en_d, en_d)
n_in, n_out = 0.25 * np.exp(en_d / 2), 0.25 * np.exp(-en_d / 2)
p_in_d, p_out_d = n_out, n_in
fick = (n_in - n_out) + (p_out_d - p_in_d)
assert np.max(np.abs(ion)) < 1e-7 and abs(-el[0] / fick - 1) < 2e-3

# --- worked example: round values in the regime of an alumina scale
T, L0 = 1373.0, 2.0e-4                  # K, cm
P_IN, P_OUT = 1e-30, 0.2                # bar
S_ION, S_EL = 1e-9, 4e-9                # S/cm
Z, V_M = 3, 12.8                        # charge number, cm3 per mol Al
HOURS = 100.0
vt = R * T / F
E_N = vt / 4 * np.log(P_OUT / P_IN)
# aluminium activities from Al + 3/4 O2 = AlO1.5, any equilibrium constant
K_eq = 1e21
act_in, act_out = 1 / (K_eq * P_IN ** 0.75), 1 / (K_eq * P_OUT ** 0.75)
assert abs(vt / Z * np.log(act_in / act_out) / E_N - 1) < 1e-12

t_ion = S_ION / (S_ION + S_EL)
V_oc = t_ion * E_N


def currents(v):
    return S_ION * (E_N - v) / L0, -S_EL * v / L0


def growth_constant(v):
    return V_M * S_ION * (E_N - v) / (Z * F)


def clean(x):
    return round(float(x), 6) + 0.0


def thickness_in_time(v):
    def rate(t, y):
        ion_now = relax_scale(lambda e: S_ION, lambda e: S_EL, E_N, v,
                              length=y[0], cells=10, dt=1e40, steps=1)[0]
        return [V_M * ion_now.mean() / (Z * F)]
    run = solve_ivp(rate, (0, HOURS * 3600), [L0], rtol=1e-8, atol=1e-14)
    assert run.success
    return run.y[0, -1]


final = {}
for name, v in (("short circuit", 0.0), ("open circuit", V_oc),
                ("Nernst voltage", E_N)):
    final[name] = thickness_in_time(v)
    law = np.sqrt(L0 ** 2 + 2 * growth_constant(v) * HOURS * 3600)
    assert abs(final[name] / law - 1) < 1e-6

print(f"temperature {T:.0f} K, R T/F = {vt:.4f} V")
print(f"oxygen pressure: alloy side {P_IN:.0e} bar, gas side {P_OUT} bar")
print(f"conductivity: ionic {S_ION:.0e}, electronic {S_EL:.0e} S/cm")
print(f"scale thickness {L0*1e4:.1f} um, oxide volume {V_M} cm3/mol Al")
print(f"ionic transference number {t_ion:.3f}")
print(f"Nernst voltage {E_N:.4f} V")
print(f"open-circuit voltage {V_oc:.4f} V")
print("voltage V | ionic, electronic, total uA/cm2 | growth nm/h")
for v in (0.0, V_oc, 1.0, E_N, 1.1 * E_N):
    a, b = currents(v)
    speed = growth_constant(v) / L0 * 1e7 * 3600
    print(f"{v:.4f} | {clean(a*1e6):.3f}, {clean(b*1e6):.3f}, "
          f"{clean((a+b)*1e6):.3f} | {clean(speed):.3f}")
print(f"V_M s_i (E_N-V)/(zF), open circuit: {growth_constant(V_oc):.3e} cm2/s")
for name, value in final.items():
    print(f"thickness after {HOURS:.0f} h, {name}: {value*1e4:.3f} um")
leak = -currents(E_N)[1]
power = leak * E_N
print(f"leakage at Nernst / at open circuit: {leak/-currents(V_oc)[1]:.2f}")
print(f"source power at Nernst voltage {power*1e6:.1f} uW/cm2")

# --- sizes of neglected effects
# electrons and holes over dopant-fixed ions, same mean s_e over eps
def shape(e):
    return np.cosh((e - E_N / 2) / vt)


s_min = S_EL * E_N / quad(shape, 0, E_N, epsabs=0, limit=200)[0]
eff = quad(lambda e: S_ION * s_min * shape(e) / (S_ION + s_min * shape(e)),
           0, E_N, epsabs=0, limit=200)[0] / E_N
voc_var = quad(lambda e: S_ION / (S_ION + s_min * shape(e)),
               0, E_N, epsabs=0, limit=200)[0]
print("varying s_e (electrons and holes), same mean and same leakage:")
print(f"  lowest s_e {s_min:.2e}, at the faces {s_min*shape(0):.2e} S/cm")
print(f"  open-circuit growth relative to constant s_e "
      f"{eff/(S_ION*S_EL/(S_ION+S_EL)):.3f}")
print(f"  open-circuit voltage {voc_var:.3f} V")
field = E_N / (L0 * 1e-2)               # V/m
print(f"mean field if all voltage were field {field*1e-8:.4f} MV/cm")
print(f"  fraction of a rough 1 MV/cm breakdown field {field/1e8:.4f}")
lowering = np.sqrt(QE * field / (np.pi * sc.epsilon_0 * 3.0))
print(f"  Poole-Frenkel leakage factor (optical permittivity 3) "
      f"{np.exp(lowering/vt):.2f}")
hop = Z * field * 0.3e-9 / (2 * vt)
print(f"  nonlinear hopping correction (0.3 nm jump) {np.sinh(hop)/hop-1:.1e}")
tunnel = 4 * np.sqrt(2 * sc.m_e * QE ** 3) / (3 * sc.hbar * QE * field)
print(f"  log10 of tunnelling factor (1 eV barrier) {-tunnel/np.log(10):.0f}")
dopants = 1e-4 * sc.N_A / (V_M * 1e-6)  # per m3, 1e-4 per Al site
debye = np.sqrt(10 * sc.epsilon_0 * KB * T / (QE ** 2 * dopants))
print(f"Debye length (dopant 1e-4 per Al, permittivity 10) {debye*1e9:.1f} nm")
heating = power * 1e4 / (4 * sc.Stefan_Boltzmann * T ** 3)
print(f"self-heating, black-body loss from one face {heating*1e3:.2f} mK")
print(f"E_N shift per decade of gas oxygen pressure "
      f"{vt/4*np.log(10)*1e3:.1f} mV")
print(f"E_N shift per decade of Al activity {vt/3*np.log(10)*1e3:.1f} mV")
print(f"growth left if V is 10 mV low, relative to open circuit "
      f"{growth_constant(E_N-0.01)/growth_constant(V_oc)*100:.2f} %")
print("all tests passed")
```

Running it gives:

```
temperature 1373 K, R T/F = 0.1183 V
oxygen pressure: alloy side 1e-30 bar, gas side 0.2 bar
conductivity: ionic 1e-09, electronic 4e-09 S/cm
scale thickness 2.0 um, oxide volume 12.8 cm3/mol Al
ionic transference number 0.200
Nernst voltage 1.9956 V
open-circuit voltage 0.3991 V
voltage V | ionic, electronic, total uA/cm2 | growth nm/h
0.0000 | 9.978, 0.000, 9.978 | 15.885
0.3991 | 7.983, -7.983, 0.000 | 12.708
1.0000 | 4.978, -20.000, -15.022 | 7.925
1.9956 | 0.000, -39.913, -39.913 | 0.000
2.1952 | -0.998, -43.904, -44.902 | -1.588
V_M s_i (E_N-V)/(zF), open circuit: 7.060e-14 cm2/s
thickness after 100 h, short circuit: 3.218 um
thickness after 100 h, open circuit: 3.014 um
thickness after 100 h, Nernst voltage: 2.000 um
leakage at Nernst / at open circuit: 5.00
source power at Nernst voltage 79.7 uW/cm2
varying s_e (electrons and holes), same mean and same leakage:
  lowest s_e 1.47e-11, at the faces 3.37e-08 S/cm
  open-circuit growth relative to constant s_e 0.526
  open-circuit voltage 1.156 V
mean field if all voltage were field 0.0100 MV/cm
  fraction of a rough 1 MV/cm breakdown field 0.0100
  Poole-Frenkel leakage factor (optical permittivity 3) 1.45
  nonlinear hopping correction (0.3 nm jump) 2.4e-06
  log10 of tunnelling factor (1 eV barrier) -2973
Debye length (dopant 1e-4 per Al, permittivity 10) 3.7 nm
self-heating, black-body loss from one face 1.36 mK
E_N shift per decade of gas oxygen pressure 68.1 mV
E_N shift per decade of Al activity 90.8 mV
growth left if V is 10 mV low, relative to open circuit 0.63 %
all tests passed
```
